# A straight E(N) curve does not rule out delocalisation error: verification in Python

```python
"""
Result under test: M distant free helium atoms lose q electrons in total.
f(d) = energy to remove d electrons from ONE atom (spin-down channel).
F_M(q) = min sum_i f(d_i), with sum_i d_i = q and 0 <= d_i <= 1.
LDA, PBE : charge spreads, F_M(q) = M f(q/M) -> q f'(0), f'(0) = -e_HOMO:
           a straight line whose slope differs from f(1).
Hartree-Fock (HF): f is concave, one atom takes all charge, F_M(q) = f(q).
Bend = chord minus curve at the midpoint; b = f''(0).
Only single free atoms and ions are computed; energies are in eV.
"""
from functools import lru_cache
from itertools import combinations_with_replacement
import numpy as np
from scipy import constants as const
from scipy.linalg import eigh
from pyscf import gto, scf, dft, fci

EV = const.physical_constants["Hartree energy in eV"][0]
METHODS = ("LDA", "PBE", "HF")
XC = {"LDA": "lda,pw", "PBE": "pbe,pbe"}

s_basis = {"He": [[0, [0.07 * 2.6**k, 1.0]] for k in range(12)]}
atom = gto.M(atom="He 0 0 0", basis=s_basis, verbose=0)
core_guess = scf.RHF(atom).get_init_guess(atom, "1e") / 2


@lru_cache(maxsize=None)
def solve(method, removed):
    """Self-consistent atom with occupations 1 (up) and 1 - removed (down)."""
    if method == "HF":
        mf = scf.UHF(atom)
    else:
        mf = dft.UKS(atom)
        mf.xc = XC[method]
        mf.grids.atom_grid = {"He": (100, 26)}   # density is spherical
        mf.grids.prune = None
        mf.small_rho_cutoff = 0                  # same grid for every charge
    occupation = np.zeros((2, atom.nao))
    occupation[0, 0] = 1.0
    occupation[1, 0] = 1.0 - removed
    mf.get_occ = lambda mo_energy=None, mo_coeff=None: occupation
    mf.conv_tol, mf.conv_tol_grad, mf.max_cycle = 1e-11, 1e-6, 150
    mf.kernel(np.array([core_guess, core_guess * (1.0 - removed)]))
    assert mf.converged, (method, removed)
    return mf


def f(method, removed):
    return (solve(method, removed).e_tot - solve(method, 0.0).e_tot) * EV


def minus_homo(method, removed):
    return -solve(method, removed).mo_energy[1][0] * EV


def shared(method, q, atoms):
    """Energy when the charge q is shared equally."""
    return atoms * f(method, q / atoms)


def bend(method, atoms):
    return shared(method, 1.0, atoms) / 2 - shared(method, 0.5, atoms)


def row(label, unit, values, digits=4):
    print(f"{label} [{unit}]: " + "  ".join(
        f"{m} {v:.{digits}f}" for m, v in zip(METHODS, values)))


# Basis check: He+ in HF is hydrogenic, with energy -2 hartree.
assert abs(solve("HF", 1.0).e_tot + 2.0) < 2e-4

# Reference ionisation energy: full CI for He, one-electron problem for He+.
ref_atom = gto.M(atom="He 0 0 0", basis="cc-pvqz", verbose=0)
ref_mf = scf.RHF(ref_atom).run()
neutral_ci = fci.FCI(ref_mf).kernel()[0]
ion_energy = eigh(ref_mf.get_hcore(), ref_mf.get_ovlp(), eigvals_only=True)[0]
reference = (ion_energy - neutral_ci) * EV
assert neutral_ci < ref_mf.e_tot
print(f"Full-CI cc-pVQZ ionisation energy [eV]: {reference:.3f}")

# Shape of f on a grid of eighths.
step = 1 / 8
grid = {m: np.array([f(m, k * step) for k in range(9)]) for m in METHODS}
curvature = {m: np.diff(grid[m], 2) / step**2 for m in METHODS}
for m in ("LDA", "PBE"):
    assert np.all(curvature[m][:5] > 0)
assert np.all(curvature["HF"] < 0)
for k in (2, 4, 6, 8):
    row(f"f({k * step:.2f})", "eV", [grid[m][k] for m in METHODS])
row("Curvature of f near 1/8", "eV", [curvature[m][0] for m in METHODS], 3)
row("Curvature of f near 7/8", "eV", [curvature[m][-1] for m in METHODS], 3)

# LDA loses its convexity near the ion, from about 0.95 electrons removed.
h_end = 0.002
end_curvature = (f("LDA", 1.0) - 2 * f("LDA", 1 - h_end)
                 + f("LDA", 1 - 2 * h_end)) / h_end**2
assert end_curvature < 0
print(f"LDA curvature of f near {1 - h_end:.3f} [eV]: {end_curvature:.1f}")

# Slope at the neutral atom: energy differences against the eigenvalue.
h = 0.01
slope, b = {}, {}
for m in METHODS:
    difference = (4 * f(m, h) - f(m, 2 * h)) / (2 * h)
    slope[m] = minus_homo(m, 0.0)
    assert abs(difference - slope[m]) < 5e-3
    b[m] = (-3 * slope[m] + 4 * minus_homo(m, h)
            - minus_homo(m, 2 * h)) / (2 * h)
row("Limiting slope -e_HOMO", "eV", [slope[m] for m in METHODS])
row("Limiting slope", "1e-18 J",
    [slope[m] * const.e * 1e18 for m in METHODS])
row("Slope error -e_HOMO - f(1)", "eV",
    [slope[m] - grid[m][8] for m in METHODS])
row("b = f''(0)", "eV", [b[m] for m in METHODS], 3)

# Supporting lines that decide between spreading and localising.
fractions = np.arange(1, 9) * step
for m in ("LDA", "PBE"):
    assert np.all(grid[m][1:] > slope[m] * fractions)
    assert slope[m] < grid[m][8]
assert np.all(grid["HF"][1:8] > grid["HF"][8] * fractions[:7])
assert slope["HF"] > grid["HF"][8]

# Equal sharing: size dependence of ionisation energy and bend.
for atoms in (1, 2, 4, 16, 64):
    row(f"Equal sharing, M={atoms}, ionisation", "eV",
        [shared(m, 1.0, atoms) for m in METHODS])
    row(f"Equal sharing, M={atoms}, bend", "eV",
        [bend(m, atoms) for m in METHODS], 5)
for m in METHODS:
    excess = shared(m, 1.0, 64) - slope[m]
    assert abs(excess / (b[m] / (2 * 64)) - 1) < 0.03
    assert abs(bend(m, 64) / (b[m] / (8 * 64)) - 1) < 0.03

# Exhaustive search over all distributions in units of 1/8 electron.
for eighths, sizes in ((8, (2, 4, 8)), (4, (2, 4))):
    for atoms in sizes:
        options = [p for p in combinations_with_replacement(range(9), atoms)
                   if sum(p) == eighths]
        for m in METHODS:
            best = min(options, key=lambda p: sum(grid[m][k] for k in p))
            if m == "HF":
                assert best == (0,) * (atoms - 1) + (eighths,)
            else:
                assert best == (eighths // atoms,) * atoms
            if eighths == 8 and atoms == 4:
                energy = sum(grid[m][k] for k in best)
                text = ", ".join(f"{k * step:.2f}" for k in best)
                print(f"{m} best charges, M=4 [e]: {text}")
                print(f"{m} least ionisation energy, M=4 [eV]: {energy:.4f}")

# Origin of the bend: orbitals frozen at those of the neutral atom.
frozen_bend = {}
for m in METHODS:
    mf = solve(m, 0.0)
    up, down = np.asarray(mf.make_rdm1())
    energies = []
    for occupation_down in (0.0, 0.5, 1.0):
        dm = np.array([up, occupation_down * down])
        energies.append(mf.energy_tot(dm, mf.get_hcore(),
                                      mf.get_veff(atom, dm)))
    frozen_bend[m] = ((energies[0] + energies[2]) / 2 - energies[1]) * EV
assert abs(frozen_bend["HF"]) < 1e-6
assert frozen_bend["LDA"] > 1 and frozen_bend["PBE"] > 1
row("Frozen-orbital bend", "eV", [abs(frozen_bend[m]) if m == "HF"
                                  else frozen_bend[m] for m in METHODS])
lda_down = np.asarray(solve("LDA", 0.0).make_rdm1())[1]
self_repulsion = np.sum(lda_down * scf.hf.get_jk(atom, lda_down)[0]) * EV
hartree_bend = self_repulsion / 8
xc_bend = frozen_bend["LDA"] - hartree_bend
assert abs(xc_bend) < hartree_bend
print(f"LDA frozen bend from self-repulsion [eV]: {hartree_bend:.4f}")
print(f"LDA frozen bend from exchange-correlation [eV]: {xc_bend:.4f}")

# One delocalised hole on a ring of sites: occupations and repulsion.
sites, spacing = 8, 1e-6
index = np.arange(sites)
bloch = np.exp(2j * np.pi * np.outer(index, index) / sites) / np.sqrt(sites)
occupied = bloch[:, :-1]
projector = occupied @ occupied.conj().T
hole = 1 - np.diag(projector).real
assert np.allclose(hole, 1 / sites)
radius = spacing / (2 * np.sin(np.pi / sites))
place = radius * np.exp(2j * np.pi * index / sites)
coulomb = const.e / (4 * np.pi * const.epsilon_0)    # eV m
hartree = exchange = 0.0
for i in range(sites):
    for j in range(i):
        pair = coulomb / abs(place[i] - place[j])
        hartree += hole[i] * hole[j] * pair
        exchange -= abs(projector[i, j])**2 * pair
bound = coulomb / (2 * spacing)
assert abs(hartree + exchange) < 1e-10 * hartree
assert hartree < bound
print(f"Ring: sites {sites}, spacing [um]: {spacing * 1e6:.1f}")
print(f"Hole charge per site [e]: {hole[0]:.4f}")
print(f"Hole repulsion without exchange [meV]: {hartree * 1e3:.4f}")
print(f"Upper bound for any M [meV]: {bound * 1e3:.4f}")

print("every check passed")
```

Running it gives:

```
Full-CI cc-pVQZ ionisation energy [eV]: 24.561
f(0.25) [eV]: LDA 4.4366  PBE 4.5073  HF 6.1228
f(0.50) [eV]: LDA 10.0082  PBE 10.1649  HF 12.0440
f(0.75) [eV]: LDA 16.6963  PBE 16.9394  HF 17.8089
f(1.00) [eV]: LDA 24.2915  PBE 24.4674  HF 23.4475
Curvature of f near 1/8 [eV]: LDA 17.959  PBE 18.247  HF -3.700
Curvature of f near 7/8 [eV]: LDA 9.593  PBE 2.368  HF -1.830
LDA curvature of f near 0.998 [eV]: -263.5
Limiting slope -e_HOMO [eV]: LDA 15.5175  PBE 15.7634  HF 24.9788
Limiting slope [1e-18 J]: LDA 2.4862  PBE 2.5256  HF 4.0020
Slope error -e_HOMO - f(1) [eV]: LDA -8.7740  PBE -8.7041  HF 1.5313
b = f''(0) [eV]: LDA 17.550  PBE 17.857  HF -4.337
Equal sharing, M=1, ionisation [eV]: LDA 24.2915  PBE 24.4674  HF 23.4475
Equal sharing, M=1, bend [eV]: LDA 2.13750  PBE 2.06879  HF -0.32020
Equal sharing, M=2, ionisation [eV]: LDA 20.0165  PBE 20.3299  HF 24.0879
Equal sharing, M=2, bend [eV]: LDA 1.13507  PBE 1.15039  HF -0.20154
Equal sharing, M=4, ionisation [eV]: LDA 17.7463  PBE 18.0291  HF 24.4910
Equal sharing, M=4, bend [eV]: LDA 0.56121  PBE 0.57022  HF -0.11562
Equal sharing, M=16, ionisation [eV]: LDA 16.0684  PBE 16.3238  HF 24.8470
Equal sharing, M=16, bend [eV]: LDA 0.13803  PBE 0.14040  HF -0.03249
Equal sharing, M=64, ionisation [eV]: LDA 15.6548  PBE 15.9030  HF 24.9452
Equal sharing, M=64, bend [eV]: LDA 0.03434  PBE 0.03493  HF -0.00838
LDA best charges, M=4 [e]: 0.25, 0.25, 0.25, 0.25
LDA least ionisation energy, M=4 [eV]: 17.7463
PBE best charges, M=4 [e]: 0.25, 0.25, 0.25, 0.25
PBE least ionisation energy, M=4 [eV]: 18.0291
HF best charges, M=4 [e]: 0.00, 0.00, 0.00, 1.00
HF least ionisation energy, M=4 [eV]: 23.4475
Frozen-orbital bend [eV]: LDA 2.4062  PBE 2.3522  HF 0.0000
LDA frozen bend from self-repulsion [eV]: 3.3944
LDA frozen bend from exchange-correlation [eV]: -0.9882
Ring: sites 8, spacing [um]: 1.0
Hole charge per site [e]: 0.1250
Hole repulsion without exchange [meV]: 0.3864
Upper bound for any M [meV]: 0.7200
every check passed
```
